# When a Chynoweth fit breaks the energy bound on impact ionization: a numerical check

```python
"""Result under test: the Chynoweth fit alpha(F) = a exp(-b/F) exceeds the
energy bound F/Vg at some field F exactly when a*Vg > e*b (e = Euler's number).
a: prefactor (1/cm), b: field constant (V/cm), Vg: gap energy / charge (V).
Also tested: the bound itself in a microscopic carrier model, the edges of the
violating window, their sensitivity, avalanche width and interband tunnelling.
Material inputs are rough typical values for gallium nitride."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import lambertw

MV = 1.0e6  # V/cm in one MV/cm


def alpha(field, a, b):
    return a * np.exp(-b / field)


def share(field, a, b, gap):
    """Fraction of the field energy that the fit demands for ionization."""
    return alpha(field, a, b) * gap / field


def crossing(a, b, gap, level=1.0, branch=-1):
    """Field where the demanded share equals level, by the Lambert function."""
    return b / (-lambertw(-level * b / (a * gap), branch).real)


# --- Energy bound in a microscopic model: mass = charge = gap = 1 ---
def track_carriers(field, scatter_rate, ion_rate, keep_all, rng):
    number, dt, steps, phonon = 400, 0.02, 4000, 0.03
    k = np.zeros((number, 3))
    x = np.zeros(number)
    events, lost = 0, 0.0
    for _ in range(steps):
        x += k[:, 0] * dt + 0.5 * field * dt**2
        k[:, 0] += field * dt
        energy = 0.5 * np.sum(k**2, axis=1)
        ionize = (energy > 1.0) & (rng.random(number) < ion_rate * dt)
        scatter = ~ionize & (rng.random(number) < scatter_rate * dt)
        new = energy.copy()
        kept = 1.0 if keep_all else rng.random(number)
        new = np.where(ionize, (energy - 1.0) * kept, new)
        new = np.where(scatter & (energy > phonon), energy - phonon, new)
        events += int(ionize.sum())
        lost += np.sum(energy - new) - ionize.sum()
        changed = ionize | scatter
        count = int(changed.sum())
        if count:
            direction = rng.normal(size=(count, 3))
            direction /= np.linalg.norm(direction, axis=1)[:, None]
            k[changed] = np.sqrt(2 * new[changed])[:, None] * direction
    work = field * x.sum()
    final = 0.5 * np.sum(k**2)
    assert abs((events + lost + final) / work - 1) < 1e-8
    return events / work


rng = np.random.default_rng(7)
model_fields = [0.2, 0.5, 2.0, 10.0]
model_shares = [track_carriers(f, 1.0, 5.0, False, rng) for f in model_fields]
ballistic_share = track_carriers(0.5, 0.0, 100.0, True, rng)
assert max(model_shares) < 1.0 and max(model_shares) > 0.3
assert 0.93 < ballistic_share <= 1.0 + 1e-9

# --- Criterion against a brute-force search over fields ---
scan = np.geomspace(1e-3, 1e4, 20011)
trials = 0
for factor in [0.1, 0.7, 0.999, 1.001, 1.5, 30.0]:
    for _ in range(20):
        a_try = 10 ** rng.uniform(5, 9)
        b_try = 10 ** rng.uniform(6, 8)
        gap_try = factor * np.e * b_try / a_try
        fields = scan * b_try
        found = np.any(alpha(fields, a_try, b_try) > fields / gap_try)
        assert found == (a_try * gap_try > np.e * b_try)
        trials += 1
touch = share(scan, np.e, 1.0, 1.0)
assert touch.max() <= 1 + 1e-12 and touch.max() > 1 - 1e-5
assert abs(scan[touch.argmax()] - 1) < 2e-3

# --- Gallium nitride example ---
gap = 3.4
a_n, b_n = 4.0e8, 34 * MV
a_p, b_p = 7.0e6, 15 * MV
peak_n = a_n * gap / (np.e * b_n)
peak_p = a_p * gap / (np.e * b_p)
assert abs(share(scan * b_n, a_n, b_n, gap).max() / peak_n - 1) < 1e-5
assert abs(share(scan * b_p, a_p, b_p, gap).max() / peak_p - 1) < 1e-5
assert peak_n > 1 > peak_p

f_low = crossing(a_n, b_n, gap)
f_high = crossing(a_n, b_n, gap, branch=0)


def excess(field):
    return alpha(field, a_n, b_n) - field / gap


assert abs(brentq(excess, 0.05 * b_n, b_n) / f_low - 1) < 1e-9
assert abs(brentq(excess, b_n, 1000 * b_n) / f_high - 1) < 1e-9
grid_violates = excess(scan * b_n) > 0
inside = (scan * b_n > f_low) & (scan * b_n < f_high)
assert np.array_equal(grid_violates, inside)
f_tenth = crossing(a_n, b_n, gap, level=0.1)
assert abs(share(f_tenth, a_n, b_n, gap) - 0.1) < 1e-10

# Logarithmic sensitivity of the lower edge, by roots of the shifted problem
x_low = b_n / f_low
sens_b = x_low / (x_low - 1)
sens_a = -1 / (x_low - 1)


def lower_root(a, b, v):
    return brentq(lambda f: alpha(f, a, b) - f / v, 0.05 * b, b, xtol=1e-5)


step = 1e-4
up, down = np.exp(step), np.exp(-step)
num_b = np.log(lower_root(a_n, b_n * up, gap)
               / lower_root(a_n, b_n * down, gap)) / (2 * step)
num_a = np.log(lower_root(a_n * up, b_n, gap)
               / lower_root(a_n * down, b_n, gap)) / (2 * step)
num_v = np.log(lower_root(a_n, b_n, gap * up)
               / lower_root(a_n, b_n, gap * down)) / (2 * step)
assert abs(num_b - sens_b) < 1e-5
assert abs(num_a - sens_a) < 1e-5 and abs(num_v - sens_a) < 1e-5

# --- Neglected effects: threshold and temperature ---
threshold = 1.5 * gap
f_low_threshold = crossing(a_n, b_n, threshold)
peak_p_threshold = a_p * threshold / (np.e * b_p)
hot_temperature, hot_gap, hot_b = 450.0, 3.3, 1.1 * b_n
f_low_hot = crossing(a_n, hot_b, hot_gap)


# --- Avalanche breakdown of a layer with uniform field ---
def critical_width(field):
    an, ap = alpha(field, a_n, b_n), alpha(field, a_p, b_p)
    return np.log(an / ap) / (an - ap)  # cm


def hole_current_at_end(width, field):
    """Electrons flow to +x, holes to -x; no electrons enter at x = 0."""
    an, ap = alpha(field, a_n, b_n), alpha(field, a_p, b_p)
    growth = np.array([[an, ap], [-an, -ap]])
    return (expm(growth * width) @ np.array([0.0, 1.0]))[1]


layer = 1.0e-4  # cm, one micrometre
f_break = brentq(lambda f: critical_width(f) - layer, 1.5 * MV, 5 * MV)
w_low = critical_width(f_low)
for field, width in [(f_break, layer), (f_low, w_low)]:
    root = brentq(hole_current_at_end, 0.2 * width, 1.5 * width, args=(field,))
    assert abs(root / width - 1) < 1e-6
v_low = f_low * w_low
gain_distance = gap / f_low
thermal = 1.5 * const.k * 300 / const.e
thermal_share = thermal / v_low

# --- Interband tunnelling, symmetric two-band WKB model, SI inside ---
mass_ratio = 0.2
mass = mass_ratio * const.m_e
gap_joule = gap * const.e


def tunnel_exponent(field):
    force = const.e * field * 100
    return (np.pi * np.sqrt(2 * mass) * gap_joule**1.5
            / (4 * const.hbar * force))


def tunnel_current(field, width):
    """Current density in A/cm2 across a layer of given width in cm."""
    s = tunnel_exponent(field)
    window = const.e * field * width - gap_joule
    rate = mass * gap_joule / (8 * np.pi**2 * const.hbar**3 * s) * np.exp(-s)
    return const.e * window * rate * 1e-4


def tunnel_current_quadrature(field, width):
    force = const.e * field * 100
    scale = 2 * np.sqrt(2 * mass * gap_joule) * gap_joule / (const.hbar * force)

    def action(transverse):
        half = np.sqrt(0.25 + transverse)
        area = quad(lambda t: np.sqrt(max(t * (1 - t) + transverse, 0.0)),
                    0.5 - half, 0.5 + half, epsabs=1e-11, epsrel=1e-9)[0]
        return scale * area

    base = action(0.0)
    top = 10.0 / base
    integral = quad(lambda s: np.exp(base - action(s)), 0, top,
                    epsabs=1e-10, epsrel=1e-7)[0]
    states = mass * gap_joule / (2 * np.pi * const.hbar**2) * integral
    window = const.e * field * width - gap_joule
    return const.e * window / (np.pi * const.hbar) * states * np.exp(-base) * 1e-4


j_low = tunnel_current(f_low, w_low)
j_break = tunnel_current(f_break, layer)
assert v_low > gap
assert abs(tunnel_current_quadrature(f_low, w_low) / j_low - 1) < 1e-4
assert abs(tunnel_current_quadrature(f_break, layer) / j_break - 1) < 1e-4

# --- Output ---
print("Microscopic model, units mass = charge = gap = 1")
for f, r in zip(model_fields, model_shares):
    print(f"  field {f:.1f}: share of work spent on ionization = {r:.3f}")
print(f"  loss-free carrier, field 0.5: share = {ballistic_share:.3f}")
print(f"Random fits checked against the criterion: {trials}")
print(f"Gap voltage Vg = {gap:.1f} V")
print(f"Electrons: a = {a_n:.1e} /cm, b = {b_n/MV:.0f} MV/cm")
print(f"  a Vg = {a_n*gap/MV:.0f} MV/cm, e b = {np.e*b_n/MV:.1f} MV/cm")
print(f"  a Vg/b = {a_n*gap/b_n:.2f}, peak share = {peak_n:.2f}")
print(f"Holes: a = {a_p:.1e} /cm, b = {b_p/MV:.0f} MV/cm")
print(f"  a Vg = {a_p*gap/MV:.1f} MV/cm, e b = {np.e*b_p/MV:.1f} MV/cm")
print(f"  a Vg/b = {a_p*gap/b_p:.3f}, peak share = {peak_p:.3f}")
print(f"Electron window: lower edge = {f_low/MV:.3f} MV/cm")
print(f"  upper edge = {f_high/MV:.0f} MV/cm (formal extrapolation)")
print(f"  b/F at lower edge = {x_low:.3f}, at upper = {b_n/f_high:.5f}")
print(f"  alpha at lower edge = {alpha(f_low, a_n, b_n):.3e} /cm")
print(f"Electron alpha at 3 MV/cm = {alpha(3*MV, a_n, b_n):.3e} /cm")
print(f"  energy bound at 3 MV/cm = {3*MV/gap:.3e} /cm")
print(f"  demanded share at 3 MV/cm = {share(3*MV, a_n, b_n, gap):.5f}")
print(f"Field where demanded share is 0.1 = {f_tenth/MV:.3f} MV/cm")
print(f"Sensitivity dlnF_low/dln b = {sens_b:.3f}")
print(f"  dlnF_low/dln a = dlnF_low/dln Vg = {sens_a:.3f}")
print(f"Threshold 1.5 Vg = {threshold:.1f} V")
print(f"  electron lower edge = {f_low_threshold/MV:.3f} MV/cm")
print(f"  hole peak share = {peak_p_threshold:.3f}")
print(f"At {hot_temperature:.0f} K: Vg = {hot_gap:.1f} V, b = {hot_b/MV:.1f} MV/cm")
print(f"  electron lower edge = {f_low_hot/MV:.3f} MV/cm")
print(f"Breakdown field of {layer*1e4:.0f} um layer = {f_break/MV:.3f} MV/cm")
print(f"  breakdown voltage = {f_break*layer:.0f} V")
print(f"  electron alpha there = {alpha(f_break, a_n, b_n):.3e} /cm")
print(f"  hole coefficient there = {alpha(f_break, a_p, b_p):.3e} /cm")
print(f"  electron share there = {share(f_break, a_n, b_n, gap):.5f}")
print("At the electron lower edge:")
print(f"  hole coefficient = {alpha(f_low, a_p, b_p):.3e} /cm")
print(f"  critical width = {w_low*1e7:.2f} nm, voltage = {v_low:.2f} V")
print(f"  distance to gain gap energy = {gain_distance*1e7:.2f} nm")
print(f"  3kT/2 at 300 K = {thermal:.4f} eV, over qFw = {thermal_share:.4f}")
print(f"Tunnelling mass = {mass_ratio:.1f} electron masses")
print(f"  at lower edge: S = {tunnel_exponent(f_low):.2f}, J = {j_low:.1e} A/cm2")
print(f"  at 1 um breakdown: S = {tunnel_exponent(f_break):.2f}, "
      f"J = {j_break:.1e} A/cm2")
print("success")
```

Printed output:

```
Microscopic model, units mass = charge = gap = 1
  field 0.2: share of work spent on ionization = 0.295
  field 0.5: share of work spent on ionization = 0.776
  field 2.0: share of work spent on ionization = 0.766
  field 10.0: share of work spent on ionization = 0.226
  loss-free carrier, field 0.5: share = 0.992
Random fits checked against the criterion: 120
Gap voltage Vg = 3.4 V
Electrons: a = 4.0e+08 /cm, b = 34 MV/cm
  a Vg = 1360 MV/cm, e b = 92.4 MV/cm
  a Vg/b = 40.00, peak share = 14.72
Holes: a = 7.0e+06 /cm, b = 15 MV/cm
  a Vg = 23.8 MV/cm, e b = 40.8 MV/cm
  a Vg/b = 1.587, peak share = 0.584
Electron window: lower edge = 6.332 MV/cm
  upper edge = 1326 MV/cm (formal extrapolation)
  b/F at lower edge = 5.370, at upper = 0.02565
  alpha at lower edge = 1.862e+06 /cm
Electron alpha at 3 MV/cm = 4.787e+03 /cm
  energy bound at 3 MV/cm = 8.824e+05 /cm
  demanded share at 3 MV/cm = 0.00543
Field where demanded share is 0.1 = 4.207 MV/cm
Sensitivity dlnF_low/dln b = 1.229
  dlnF_low/dln a = dlnF_low/dln Vg = -0.229
Threshold 1.5 Vg = 5.1 V
  electron lower edge = 5.799 MV/cm
  hole peak share = 0.876
At 450 K: Vg = 3.3 V, b = 37.4 MV/cm
  electron lower edge = 7.171 MV/cm
Breakdown field of 1 um layer = 2.755 MV/cm
  breakdown voltage = 276 V
  electron alpha there = 1.749e+03 /cm
  hole coefficient there = 3.025e+04 /cm
  electron share there = 0.00216
At the electron lower edge:
  hole coefficient = 6.550e+05 /cm
  critical width = 8.65 nm, voltage = 5.48 V
  distance to gain gap energy = 5.37 nm
  3kT/2 at 300 K = 0.0388 eV, over qFw = 0.0071
Tunnelling mass = 0.2 electron masses
  at lower edge: S = 17.82, J = 5.9e+00 A/cm2
  at 1 um breakdown: S = 40.94, J = 3.0e-08 A/cm2
success
```
